# Why photoelectron intensity can understate the mean thickness of unwanted islands: a program that tests the result

```python
# Result under test: photoelectron intensity read as a uniform film gives
#   d_app = -L ln< exp(-t/L) >  <=  <t>,
# where t is local thickness, L attenuation length and < > an area average.
# For islands of height h covering fraction f the relative signal is
#   s = f (1 - exp(-h/L)), while the true mean thickness is f h.
# Signals are relative to a thick flat film; all lengths are in nm.
import numpy as np
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

L = 2.0
height = 10.0
width = 20.0
period = 200.0
cover = (width / period)**2
growth_film = 10.0
rng = np.random.default_rng(12345)


def island_signal(f, h, att):
    return f * (1 - np.exp(-h / att))


def apparent(s, att):
    return -att * np.log(1 - s)


def film_by_quadrature(t, att=L):
    return quad(lambda u: np.exp(-u / att) / att, 0, t,
                epsabs=1e-13, epsrel=1e-11)[0]


def tilted_signal(f, h, w, att, degrees):
    q = np.radians(degrees)
    c, a = np.cos(q), h * np.tan(q)
    assert a < w
    loss = 1 - np.exp(-h / (att * c))
    return f / w * ((w - a) * loss + 2 * a * (1 - att * c / h * loss))


def reversed_paths(x, y, degrees, scatter_prob, island_width):
    """Trace detected electrons backwards; return the fractions ending
    in islands and in all solid. Vacuum collisions are fictitious."""
    n = len(x)
    q = np.radians(degrees)
    pos = np.array([x, y, np.full(n, height)])
    direction = np.array([np.full(n, np.sin(q)), np.zeros(n),
                          np.full(n, -np.cos(q))])
    in_islands = in_solid = 0
    while pos.shape[1]:
        m = pos.shape[1]
        pos = pos + direction * rng.exponential(L, m)
        inside = pos[2] <= height
        island = (inside & (pos[2] > 0)
                  & (pos[0] % period < island_width)
                  & (pos[1] % period < island_width))
        solid = island | (pos[2] <= 0)
        ended = solid & (rng.random(m) >= scatter_prob)
        in_islands += np.count_nonzero(ended & island)
        in_solid += np.count_nonzero(ended)
        turn = np.flatnonzero(solid & ~ended)
        if len(turn):
            uz = rng.uniform(-1, 1, len(turn))
            phi = rng.uniform(0, 2 * np.pi, len(turn))
            side = np.sqrt(1 - uz**2)
            direction[:, turn] = [side * np.cos(phi),
                                  side * np.sin(phi), uz]
        keep = inside & ~ended
        pos, direction = pos[:, keep], direction[:, keep]
    return in_islands / n, in_solid / n


# Island signal and equivalent film from direct depth integration
mean = cover * height
s = island_signal(cover, height, L)
d_app = apparent(s, L)
s_direct = cover * film_by_quadrature(height)
d_direct = brentq(lambda d: film_by_quadrature(d) - s_direct, 0, 1,
                  xtol=1e-13)
assert abs(s - s_direct) < 1e-10
assert abs(d_app - d_direct) < 1e-9
assert abs(d_app - 0.02) < 0.001 and abs(mean - 0.1) < 1e-12


# Substrate line and line ratio, with emission integrated in the substrate
def substrate_through(t):
    return quad(lambda u: np.exp(-(u + t) / L) / L, 0, np.inf,
                epsabs=1e-12)[0]


substrate = ((1 - cover) * substrate_through(0)
             + cover * substrate_through(height))
d_substrate = -L * np.log(substrate)
d_ratio = L * np.log(1 + s_direct / substrate)
assert abs(d_substrate - d_app) < 1e-8
assert abs(d_ratio - d_app) < 1e-8

# Lower-bound property and small-thickness expansion
for _ in range(100):
    t = rng.gamma(rng.uniform(0.2, 5), rng.uniform(0.1, 5), 500)
    s_random = np.mean(1 - np.exp(-t / L))
    assert apparent(s_random, L) < np.mean(t)
t = rng.exponential(0.02, 20000)
third = np.mean((t - t.mean())**3)
remainder = (apparent(np.mean(1 - np.exp(-t / L)), L)
             - t.mean() + np.var(t) / (2 * L))
assert abs(remainder / (third / (6 * L**2)) - 1) < 0.03

# Different islands that give the same intensity
family = []
for h in (0.5, 2.0, 5.0, 10.0, 20.0):
    average = s * h / (1 - np.exp(-h / L))
    f = average / h
    assert abs(f * film_by_quadrature(h) - s_direct) < 1e-10
    assert average > d_app
    family.append((h, f, average))
assert all(a[2] < b[2] for a, b in zip(family, family[1:]))

# Straight-path Monte Carlo test at normal and tilted emission
for angle in (0, 10, 60):
    reach = height * np.tan(np.radians(angle))
    n = 300000
    x = rng.uniform(-reach, width, n)
    y = rng.uniform(0, width, n)
    hit = reversed_paths(x, y, angle, 0.0, width)[0]
    simulated = hit * (width + reach) * width / period**2
    formula = tilted_signal(cover, height, width, L, angle)
    assert abs(simulated / formula - 1) < 0.004
s10 = tilted_signal(cover, height, width, L, 10)
s60 = tilted_signal(cover, height, width, L, 60)
wide60 = tilted_signal(cover, height, 200.0, L, 60)
film60 = film_by_quadrature(d_app, L * np.cos(np.pi / 3))
film_gain = film60 / film_by_quadrature(d_app)
assert wide60 / s < s60 / s < film_gain
assert abs(film_gain - 2) < 0.02

# Hemispherical islands: direct volume integration against closed form
k = height / L
s_dome = cover * (1 - 2 / k**2 * (1 - (1 + k) * np.exp(-k)))
dome_direct = dblquad(
    lambda u, r: 2 * r * np.exp(-u / L) / L, 0, 1,
    lambda r: 0, lambda r: height * np.sqrt(1 - r**2))[0]
assert abs(s_dome - cover * dome_direct) < 1e-8
mean_dome = cover * quad(
    lambda r: 2 * r * height * np.sqrt(1 - r**2), 0, 1)[0]
d_dome = apparent(s_dome, L)
assert d_dome < mean_dome

# Elastic redirection, including side walls and surrounding substrate
scatter = 0.10
n = 300000
x, y = rng.uniform(0, period, (2, n))
flat = reversed_paths(x, y, 0, scatter, period)[1]
nodes, weights = np.polynomial.legendre.leggauss(48)
mu, weights = (nodes + 1) / 2, weights / 2
H = np.ones(len(mu))
for _ in range(100):
    integral = (weights * H / (mu[:, None] + mu)).sum(axis=1)
    H = 1 / (1 - scatter / 2 * mu * integral)
H_normal = 1 / (1 - scatter / 2 * np.sum(weights * H / (1 + mu)))
assert abs(flat - np.sqrt(1 - scatter) * H_normal) < 0.002
x, y = rng.uniform(0, width, (2, n))
above = reversed_paths(x, y, 0, scatter, width)[0]
x, y = rng.uniform(0, period, (2, 1000000))
bare = (x >= width) | (y >= width)
beside = reversed_paths(x[bare], y[bare], 0, scatter, width)[0]
s_scatter = (cover * above + (1 - cover) * beside) / flat
d_scatter = apparent(s_scatter, L)
assert abs(s_scatter / s - 1) < 0.10

# Other parameter effects and consequence for selectivity
L_substrate = 2.5
s_other = island_signal(cover, height, L_substrate)
d_other = apparent(s_other, L_substrate)
d_low = apparent(island_signal(cover, height, 0.8 * L), 0.8 * L)
d_high = apparent(island_signal(cover, height, 1.2 * L), 1.2 * L)
S_true = (growth_film - mean) / (growth_film + mean)
S_app = (growth_film - d_app) / (growth_film + d_app)
assert S_app > S_true
for d in (d_dome, d_scatter, d_other, d_low, d_high, apparent(s10, L)):
    assert d < 0.5 * mean

print(f"Attenuation length: {L:.1f} nm")
print(f"Island height: {height:.1f} nm")
print(f"Island width: {width:.1f} nm")
print(f"Island spacing, centre to centre: {period:.1f} nm")
print(f"Covered area: {100*cover:.2f} percent")
print(f"Height / attenuation length: {height/L:.2f} (no unit)")
print(f"Escape factor exp(-h/L): {np.exp(-height/L):.6f} (no unit)")
print(f"Relative overlayer signal: {100*s:.4f} percent")
print(f"Relative substrate signal: {100*substrate:.4f} percent")
print(f"Apparent uniform thickness: {d_app:.5f} nm")
print(f"True mean thickness: {mean:.5f} nm")
print(f"True / apparent thickness: {mean/d_app:.3f} (no unit)")
print(f"Signal of uniform film with true mean: "
      f"{100*film_by_quadrature(mean):.3f} percent")
print(f"Growth-area film: {growth_film:.1f} nm")
print(f"Selectivity from true mean: {S_true:.4f} (no unit)")
print(f"Selectivity from apparent mean: {S_app:.4f} (no unit)")
print("Islands with the same signal:")
for h, f, average in family:
    print(f"  height {h:.1f} nm, cover {100*f:.3f} percent, "
          f"mean {average:.4f} nm")
print(f"60 degree signal gain, uniform film: {film_gain:.3f} (no unit)")
print(f"60 degree gain, 20 nm wide islands, tilt along an edge: {s60/s:.3f} (no unit)")
print(f"60 degree gain, 200 nm wide islands, tilt along an edge: {wide60/s:.3f} (no unit)")
print(f"60 degree apparent thickness, 20 nm wide, tilt along an edge: "
      f"{apparent(s60, L*np.cos(np.pi/3)):.5f} nm")
print(f"Hemispheres, true mean: {mean_dome:.5f} nm")
print(f"Hemispheres, apparent thickness: {d_dome:.5f} nm")
print(f"Substrate-line attenuation length: {L_substrate:.1f} nm")
print(f"Apparent thickness from that line: {d_other:.5f} nm")
print(f"Apparent thickness, L = {0.8*L:.1f} nm: {d_low:.5f} nm")
print(f"Apparent thickness, L = {1.2*L:.1f} nm: {d_high:.5f} nm")
print(f"Signal change at 10 degrees, tilt along an edge: {100*(s10/s-1):.2f} percent")
print(f"Elastic collision share: {100*scatter:.0f} percent")
print(f"Signal change by elastic scattering: "
      f"{100*(s_scatter/s-1):.1f} percent")
print(f"Apparent thickness with scattering (L = collision distance): {d_scatter:.4f} nm")
print("all assertions hold")
```

It prints:

```
Attenuation length: 2.0 nm
Island height: 10.0 nm
Island width: 20.0 nm
Island spacing, centre to centre: 200.0 nm
Covered area: 1.00 percent
Height / attenuation length: 5.00 (no unit)
Escape factor exp(-h/L): 0.006738 (no unit)
Relative overlayer signal: 0.9933 percent
Relative substrate signal: 99.0067 percent
Apparent uniform thickness: 0.01996 nm
True mean thickness: 0.10000 nm
True / apparent thickness: 5.009 (no unit)
Signal of uniform film with true mean: 4.877 percent
Growth-area film: 10.0 nm
Selectivity from true mean: 0.9802 (no unit)
Selectivity from apparent mean: 0.9960 (no unit)
Islands with the same signal:
  height 0.5 nm, cover 4.490 percent, mean 0.0225 nm
  height 2.0 nm, cover 1.571 percent, mean 0.0314 nm
  height 5.0 nm, cover 1.082 percent, mean 0.0541 nm
  height 10.0 nm, cover 1.000 percent, mean 0.1000 nm
  height 20.0 nm, cover 0.993 percent, mean 0.1987 nm
60 degree signal gain, uniform film: 1.990 (no unit)
60 degree gain, 20 nm wide islands, tilt along an edge: 1.704 (no unit)
60 degree gain, 200 nm wide islands, tilt along an edge: 1.076 (no unit)
60 degree apparent thickness, 20 nm wide, tilt along an edge: 0.01707 nm
Hemispheres, true mean: 0.06667 nm
Hemispheres, apparent thickness: 0.01855 nm
Substrate-line attenuation length: 2.5 nm
Apparent thickness from that line: 0.02466 nm
Apparent thickness, L = 1.6 nm: 0.01605 nm
Apparent thickness, L = 2.4 nm: 0.02374 nm
Signal change at 10 degrees, tilt along an edge: 5.51 percent
Elastic collision share: 10 percent
Signal change by elastic scattering: 1.1 percent
Apparent thickness with scattering (L = collision distance): 0.0202 nm
all assertions hold
```
